\section*{Why are the torsional levels of a methyl rotor periodic in $K$?}

In a molecule with one methyl group whose axis lies in a mirror plane of the rest of the molecule, the torsional momentum $p$ can couple to the two components of the total angular momentum in that plane. The rho-axis method replaces this coupling by a single term $F(p-\rho J_z)^2$. Which rotation of the axes does that, and what becomes of the rotational constants?

Also, it looks as though a phase factor could remove $\rho K$ from $F(p-\rho K)^2$. Why then do the levels depend on $K$ at all, and why with a period $3/\rho$ that need not be an integer? I would like to see this from the kinetic energy onward, with numbers for CH$_3$OH and CH$_3$OD.

\section*{Answer}

The phase factor does remove $\rho K$ from the differential equation, but it moves it into the boundary condition, where it appears as an angle. The torsional energy is a periodic function of that angle, and hence of $K$. The rotation of the axes comes first, because it is what allows the torsion to be solved for one value of $K$ at a time.

\subsection*{1. Premises}

\begin{enumerate}
\item The molecule is isolated and nonrelativistic, its centre of mass is at rest, and it consists of two rigid parts. The \emph{frame} (COH or COD) has a mirror plane, and its nuclei are not collinear. The \emph{top} consists of three equal masses $m$ at the corners of an equilateral triangle. It turns about the threefold axis of the triangle, which is fixed in the frame and lies in the mirror plane. All other vibrations are frozen.
\item The torsional angle $\alpha$ is the angle of the top relative to the frame, counted in the right-handed sense about the unit vector $\boldsymbol\lambda$ along the top axis. The potential energy is
\begin{equation}
V(\alpha)=\frac{V_3}{2}\,(1-\cos3\alpha),\qquad V_3\ge0 .
\end{equation}
\item The Euler angles describe the orientation of the frame. The wave function is single-valued, so at fixed Euler angles it has period $2\pi$ in $\alpha$. Nuclear spin is left out.
\end{enumerate}

The operators $J_g$ and $p$ are measured in units of $\hbar$, and $A$, $B$, $C$, $F$ and $V_3$ are energies.

\subsection*{2. Kinetic energy}

Let $\mathbf s_i$ run from the centre of the triangle to its $i$th nucleus. These three vectors have the same length $s$, are perpendicular to $\boldsymbol\lambda$, and are $2\pi/3$ apart. Over three such directions the first and second harmonics of the azimuth sum to zero, so
\begin{equation}\label{eq:top}
\sum_i\mathbf s_i=0,\qquad
\sum_i m\,\mathbf s_i\mathbf s_i^{\mathsf T}=\frac{I_\alpha}{2}\left(\mathbf 1-\boldsymbol\lambda\boldsymbol\lambda^{\mathsf T}\right),\qquad I_\alpha=3ms^2 .
\end{equation}
Neither sum contains $\alpha$. The centre of mass and the inertia tensor of the whole molecule therefore stay fixed in the frame while the top turns.

Both the frame and the moments \eqref{eq:top} are symmetric under the mirror, so its normal is a principal axis, which we call $c$. The principal axes $a$ and $b$ lie in the plane, with moments $I_a<I_b$. We take the top axis not perpendicular to $a$ and orient the right-handed system $(a,b,c)$ so that
\begin{equation}
\boldsymbol\lambda=(\cos\delta,\ \sin\delta,\ 0),\qquad 0\le\delta<\pi/2 .
\end{equation}

Let $\boldsymbol\omega$ be the angular velocity of the frame and $\mathbf R_i$ the position of a nucleus relative to the centre of mass. A frame nucleus has velocity $\boldsymbol\omega\times\mathbf R_i$, and a top nucleus has the additional velocity $\dot\alpha\,\boldsymbol\lambda\times\mathbf s_i$. In the kinetic energy the cross term is $\dot\alpha$ times
\begin{equation}
\sum_{\rm top}m\,(\boldsymbol\omega\times\mathbf R_i)\cdot(\boldsymbol\lambda\times\mathbf s_i)
=\boldsymbol\omega\cdot\sum_{\rm top}m\,\mathbf s_i\times(\boldsymbol\lambda\times\mathbf s_i)
=I_\alpha\,\boldsymbol\omega\cdot\boldsymbol\lambda .
\end{equation}
The first equality holds because $\mathbf R_i-\mathbf s_i$ is the same for all three nuclei and $\sum_i\mathbf s_i=0$. The second uses $\mathbf s_i\cdot\boldsymbol\lambda=0$. With $g=a,b,c$ we obtain
\begin{equation}
T=\frac12\sum_g I_g\omega_g^2+I_\alpha\dot\alpha\,\boldsymbol\lambda\cdot\boldsymbol\omega+\frac12I_\alpha\dot\alpha^2 .
\end{equation}

\subsection*{3. The Hamiltonian in principal axes}

The components of the total angular momentum and the momentum conjugate to $\alpha$ are
\begin{equation}\label{eq:mom}
P_g=\frac{\partial T}{\partial\omega_g}=I_g\omega_g+I_\alpha\lambda_g\dot\alpha,\qquad
p_\alpha=\frac{\partial T}{\partial\dot\alpha}=I_\alpha(\dot\alpha+\boldsymbol\lambda\cdot\boldsymbol\omega).
\end{equation}
Define a dimensionless vector $\boldsymbol\rho$ and a number $r$ by
\begin{equation}\label{eq:rho}
\rho_g=\frac{\lambda_gI_\alpha}{I_g},\qquad r=1-\sum_g\frac{\lambda_g^2I_\alpha}{I_g}.
\end{equation}
Solving the first of \eqref{eq:mom} for $\omega_g$ and inserting the result into the second gives
\begin{equation}\label{eq:vel}
\omega_g=\frac{P_g}{I_g}-\rho_g\dot\alpha,\qquad
p_\alpha-\boldsymbol\rho\cdot\mathbf P=rI_\alpha\dot\alpha .
\end{equation}
At $\mathbf P=0$ this says $\boldsymbol\omega=-\boldsymbol\rho\,\dot\alpha$. Thus $\boldsymbol\rho$ points along the axis about which the frame recoils when the top turns, and its length $\rho$ is the angle of recoil per unit torsional angle.

Since $T$ is a quadratic form in the velocities, Euler's theorem and \eqref{eq:vel} give
\begin{equation}
2T=\mathbf P\cdot\boldsymbol\omega+p_\alpha\dot\alpha
=\sum_g\frac{P_g^2}{I_g}+\frac{(p_\alpha-\boldsymbol\rho\cdot\mathbf P)^2}{rI_\alpha}.
\end{equation}
The division by $r$ is allowed. For $T$ to vanish, the noncollinear frame must be at rest, which requires $\boldsymbol\omega=0$, and then the top must be at rest, which requires $\dot\alpha=0$. At $\mathbf P=0$ we have $2T=rI_\alpha\dot\alpha^2$, so $r>0$.

We quantise by the replacements $P_g\to\hbar J_g$ and $p_\alpha\to\hbar p$, where $p=-i\,\partial/\partial\alpha$ at fixed Euler angles. The $J_g$ act on the Euler angles, commute with $p$, and obey the body-fixed rule $[J_a,J_b]=-iJ_c$ and its cyclic permutations. All coefficients are constants, and we keep the last term as the square of a Hermitian operator. Because $\rho_c=0$,
\begin{equation}\label{eq:pam}
H=AJ_a^2+BJ_b^2+CJ_c^2+F(p-\rho_aJ_a-\rho_bJ_b)^2+V(\alpha),
\end{equation}
where
\begin{equation}\label{eq:const}
A=\frac{\hbar^2}{2I_a},\quad B=\frac{\hbar^2}{2I_b},\quad C=\frac{\hbar^2}{2I_c},\quad F=\frac{\hbar^2}{2rI_\alpha}.
\end{equation}

\subsection*{4. Rotation to the rho axis}

The operators $J_a$ and $J_b$ do not commute, but they enter the coupling in the single combination $\boldsymbol\rho\cdot\mathbf J$. We therefore put a new axis $z$ along $\boldsymbol\rho$. Write $\rho_a=\rho\cos\beta$ and $\rho_b=\rho\sin\beta$, so that
\begin{equation}\label{eq:beta}
\rho=\sqrt{\rho_a^2+\rho_b^2},\qquad
\tan\beta=\frac{\rho_b}{\rho_a}=\frac{I_a}{I_b}\tan\delta .
\end{equation}
As $I_a<I_b$, we have $0\le\beta\le\delta$: the rho axis lies between the $a$ axis and the top axis. Rotating by $\beta$ about $c$ defines
\begin{equation}
J_z=J_a\cos\beta+J_b\sin\beta,\qquad J_x=-J_a\sin\beta+J_b\cos\beta,\qquad J_y=J_c .
\end{equation}
This is a proper rotation through a constant angle, so it preserves $\mathbf J^2$ and the commutation rules. For example, $[J_z,J_x]=(\cos^2\beta+\sin^2\beta)[J_a,J_b]=-iJ_y$. Hence $J_z$ has the integer eigenvalues $K=-J,\dots,J$, and the coupling becomes $\rho_aJ_a+\rho_bJ_b=\rho J_z$.

The inverse relations are $J_a=J_z\cos\beta-J_x\sin\beta$ and $J_b=J_z\sin\beta+J_x\cos\beta$. Squaring them with the order of the factors kept gives
\begin{align}
J_a^2&=J_z^2\cos^2\beta+J_x^2\sin^2\beta-(J_zJ_x+J_xJ_z)\sin\beta\cos\beta,\\
J_b^2&=J_z^2\sin^2\beta+J_x^2\cos^2\beta+(J_zJ_x+J_xJ_z)\sin\beta\cos\beta .
\end{align}
Substitution into \eqref{eq:pam} yields the rho-axis Hamiltonian
\begin{equation}\label{eq:ram}
H=F(p-\rho J_z)^2+V(\alpha)+A_RJ_z^2+B_RJ_x^2+CJ_y^2+D_{ab}(J_zJ_x+J_xJ_z),
\end{equation}
with
\begin{equation}\label{eq:ABD}
\begin{aligned}
A_R&=A\cos^2\beta+B\sin^2\beta,\\
B_R&=A\sin^2\beta+B\cos^2\beta,\\
D_{ab}&=-(A-B)\sin\beta\cos\beta .
\end{aligned}
\end{equation}
Reversing both $x$ and $y$ changes the sign of $D_{ab}$ and leaves the other terms of \eqref{eq:ram} as they are. That sign is thus a convention, and $|D_{ab}|=(A-B)\sin\beta\cos\beta$ is independent of it. No term has been dropped, so \eqref{eq:pam} and \eqref{eq:ram} have the same spectrum.

\subsection*{5. The torsional problem at fixed $K$}

Using $J_x^2+J_y^2=\mathbf J^2-J_z^2$, split the Hamiltonian as $H=H_0+H'$, where
\begin{align}
H_0&=F(p-\rho J_z)^2+V(\alpha)+A_RJ_z^2+\tfrac12(B_R+C)(\mathbf J^2-J_z^2),\\
H'&=\tfrac12(B_R-C)(J_x^2-J_y^2)+D_{ab}(J_zJ_x+J_xJ_z).
\end{align}
The ladder operators $J_x\pm iJ_y$ change $K$ by one unit. The first term of $H'$ is a sum of their squares and connects $K$ with $K\pm2$; the second connects $K$ with $K\pm1$. So $H'$ has no elements diagonal in $K$, and it contains neither $p$ nor $\alpha$.

The operator $H_0$ commutes with $\mathbf J^2$ and $J_z$. Its eigenfunctions can be taken as products $\psi(\alpha)\,|JKM\rangle$, where $|JKM\rangle$ is a symmetric-top function with space-fixed projection $M$, and $\psi$ solves
\begin{equation}\label{eq:tors}
\left[F(p-\rho K)^2+V(\alpha)\right]\psi=E\,\psi .
\end{equation}

The shift $\alpha\to\alpha+2\pi/3$ commutes with both $H_0$ and $H'$. By premise 3 its cube is the identity, so its eigenvalues are the cube roots of unity:
\begin{equation}\label{eq:sigma}
\psi(\alpha+2\pi/3)=e^{2\pi i\sigma/3}\,\psi(\alpha),\qquad\sigma=0,\pm1 .
\end{equation}
The label $\sigma$ is defined modulo 3 and is conserved by the full $H$. We call the $\sigma=0$ states A states and the $\sigma=\pm1$ states E states. For given $K$ and $\sigma$, number the eigenvalues of \eqref{eq:tors} upward by $v=0,1,2,\dots$ and call them $E(v,K,\sigma)$. The eigenvalues of $H_0$ are then
\begin{equation}\label{eq:E0}
E^{(0)}=E(v,K,\sigma)+A_RK^2+\tfrac12(B_R+C)\left[J(J+1)-K^2\right].
\end{equation}

The functions $e^{i(3k+\sigma)\alpha}/\sqrt{2\pi}$ with integer $k$ form an orthonormal basis of the solutions of \eqref{eq:sigma}. Since $\cos3\alpha$ changes $k$ by $\pm1$, the torsional operator is tridiagonal in this basis:
\begin{equation}\label{eq:matrix}
h_{kk}=F(3k+\sigma-\rho K)^2+\frac{V_3}{2},\qquad h_{k,k\pm1}=-\frac{V_3}{4}.
\end{equation}

\subsection*{6. The phase factor and the cosine series}

Now make the substitution you suggest, $\psi=e^{i\rho K\alpha}\chi$. The product rule gives $(p-\rho K)\psi=e^{i\rho K\alpha}p\chi$, and applying this twice turns \eqref{eq:tors} into
\begin{equation}\label{eq:hill}
-F\chi''+V(\alpha)\chi=E\chi .
\end{equation}
Here $K$ has disappeared. However, inserting $\chi=e^{-i\rho K\alpha}\psi$ into \eqref{eq:sigma} gives
\begin{equation}\label{eq:bloch}
\chi(\alpha+2\pi/3)=e^{i\theta}\chi(\alpha),\qquad\theta=\frac{2\pi}{3}(\sigma-\rho K).
\end{equation}
The $K$-dependent part of $\theta$ is $K$ times $-2\pi\rho/3$, the angle through which the frame recoils about $z$ when the top advances by one well at $\mathbf P=0$.

Let $\varepsilon_v(\theta)$ be the ordered eigenvalues of \eqref{eq:hill} under the condition \eqref{eq:bloch}, for any real $\theta$. These functions are fixed by $F$ and $V_3$, and $E(v,K,\sigma)=\varepsilon_v(\theta)$. They have three properties.

\emph{They are periodic.} The boundary condition contains $\theta$ through $e^{i\theta}$, so $\theta$ and $\theta+2\pi$ pose the same problem, and $\varepsilon_v(\theta+2\pi)=\varepsilon_v(\theta)$.

\emph{They are even.} Equation \eqref{eq:hill} has real coefficients. If $\chi$ solves it with phase $\theta$, then $\chi^*$ solves it with the same energy and phase $-\theta$. Hence $\varepsilon_v(-\theta)=\varepsilon_v(\theta)$.

\emph{They are Lipschitz continuous.} Put $q=3\theta/2\pi$ and $\chi=e^{iq\alpha}u$, so that $u$ has period $2\pi/3$ whatever the value of $q$. For normalised $u$ the mean energy is
\begin{equation}
\mathcal E_q[u]=\bigl\|\sqrt F\,(p+q)u\bigr\|^2+\bigl\|\sqrt V\,u\bigr\|^2 .
\end{equation}
Its square root is the norm of a pair of functions. Changing $q$ to $q'$ adds $\sqrt F\,(q'-q)u$ to the first member, so by the triangle inequality $\sqrt{\mathcal E_q[u]}$ changes by at most $\sqrt F\,|q'-q|$. The trial functions $u$ are the same for all $q$, and the min--max principle transfers the bound to each ordered eigenvalue:
\begin{equation}
\left|\sqrt{\varepsilon_v(\theta')}-\sqrt{\varepsilon_v(\theta)}\right|\le\frac{3\sqrt F}{2\pi}\,|\theta'-\theta| .
\end{equation}
Being periodic and continuous, $\sqrt{\varepsilon_v}$ is bounded, so its square is Lipschitz continuous too.

By the Dirichlet--Jordan theorem, a periodic Lipschitz function has a uniformly convergent Fourier series. Evenness removes the sine terms. Under premises 1--3 we therefore have
\begin{equation}\label{eq:series}
\boxed{\,E(v,K,\sigma)=\sum_{n=0}^\infty a_n^{(v)}\cos\left[\frac{2\pi n}{3}(\sigma-\rho K)\right]\,}
\end{equation}
with coefficients that are independent of $K$ and $\sigma$:
\begin{equation}\label{eq:an}
a_0^{(v)}=\frac1\pi\int_0^\pi\varepsilon_v\,d\theta,\qquad
a_n^{(v)}=\frac2\pi\int_0^\pi\varepsilon_v\cos n\theta\,d\theta\quad(n\ge1).
\end{equation}

\subsection*{7. Consequences}

\textbf{The period.} Regard $K$ in \eqref{eq:series} as a real variable. Then
\begin{equation}
E(v,K+3/\rho,\sigma)=E(v,K,\sigma),\qquad E(v,K+1/\rho,\sigma+1)=E(v,K,\sigma).
\end{equation}
Each $\sigma$ gives a curve of period $3/\rho$, and the three curves are copies of one another displaced by $1/\rho$. The physical states sample these curves at integer $K$, so the period need not be an integer. An integer step $\Delta K$ restores $\theta$ modulo $2\pi$ when $\rho\,\Delta K/3$ is an integer. The periodicity belongs to the torsional energy: to obtain the levels of $H$, one adds the rotational terms of \eqref{eq:E0} and includes the mixing by $H'$.

\textbf{Degeneracy.} Evenness gives $E(v,-K,-\sigma)=E(v,K,\sigma)$. The two E states at $K=0$ thus have the same torsional energy, as do the A states with $K$ and $-K$.

\textbf{Order of the levels.} Equation \eqref{eq:hill} is a Hill equation with a real, continuous, periodic potential. By the oscillation theorem for such equations, $\varepsilon_v$ increases strictly on $0\le\theta\le\pi$ for even $v$ and decreases strictly for odd $v$. So $2\pi$ is its smallest period in $\theta$, and $3/\rho$ the smallest period in $K$. Integration by parts gives
\begin{equation}
a_1^{(v)}=-\frac2\pi\int_0^\pi\varepsilon_v'(\theta)\sin\theta\,d\theta ,
\end{equation}
which is negative for even $v$ and positive for odd $v$. For $v=0$ the lowest of the three states at given $K$ is the one whose $\theta$ lies closest to a multiple of $2\pi$. Its $\sigma$ equals, modulo 3, the integer nearest to $\rho K$.

\textbf{The A--E splitting.} At $K=0$, the factor $\cos(2\pi n/3)-1$ is zero when 3 divides $n$ and $-3/2$ otherwise. Hence
\begin{equation}\label{eq:split}
\Delta_v=E(v,0,\pm1)-E(v,0,0)=-\frac32\left(a_1^{(v)}+a_2^{(v)}+a_4^{(v)}+a_5^{(v)}+\cdots\right).
\end{equation}
The tunnelling splitting and the variation with $K$ are thus governed by the same coefficients.

\textbf{The free rotor.} For $V_3=0$ the matrix \eqref{eq:matrix} is diagonal, and its lowest element is $\varepsilon_0=F(3\theta/2\pi)^2$ for $|\theta|\le\pi$. Equation \eqref{eq:an} gives $a_0^{(0)}=3F/4$ and $a_n^{(0)}=9F(-1)^n/(\pi n)^2$. The sum of $(-1)^n/n^2$ over all $n\ge1$ is $-\pi^2/12$, and the multiples of 3 contribute one ninth of it. Equation \eqref{eq:split} then gives $\Delta_0=F$, in agreement with the diagonal elements at $k=0$.

\subsection*{8. Numerical illustration: CH$_3$OD versus CH$_3$OH}

Take a model of CH$_3$OX, with X = H or D, whose top axis is the C--O bond. Its assumed parameters, the same for both species, are the bond lengths $d_{\rm CH}=1.10$~\AA, $d_{\rm CO}=1.42$~\AA\ and $d_{\rm OX}=0.96$~\AA, the angles $\gamma_{\rm HCO}=110^\circ$ and $\gamma_{\rm COX}=108^\circ$, and the barrier $V_3=370$~cm$^{-1}$. The masses of H, D, C and O are given as 1.008, 2.014, 12.000 and 15.995~amu. Energies are quoted as wavenumbers, and all results below are the model's.

Put C at the origin, $\zeta$ along the bond towards O, and $\xi$ across it in the mirror plane. The top has radius $s=d_{\rm CH}\sin\gamma_{\rm HCO}$ and lies at $\zeta_t=d_{\rm CH}\cos\gamma_{\rm HCO}$, which gives $I_\alpha=3.231$~amu\,\AA$^2$. Atom X lies at $\zeta_X=d_{\rm CO}-d_{\rm OX}\cos\gamma_{\rm COX}$ and $\xi_X=d_{\rm OX}\sin\gamma_{\rm COX}$. With total mass $m_{\rm tot}$, the centre of mass has $\bar\zeta=(3m_{\rm H}\zeta_t+m_{\rm O}d_{\rm CO}+m_X\zeta_X)/m_{\rm tot}$. Equation \eqref{eq:top} and the parallel-axis theorem give
\begin{equation}
\begin{aligned}
I_{\zeta\zeta}&=I_\alpha+m_X(1-m_X/m_{\rm tot})\,\xi_X^2,\\
I_{\xi\xi}&=\tfrac12I_\alpha+3m_{\rm H}\zeta_t^2+m_{\rm O}d_{\rm CO}^2+m_X\zeta_X^2-m_{\rm tot}\bar\zeta^2,\\
I_{\zeta\xi}&=-m_X\xi_X(\zeta_X-\bar\zeta),\qquad I_c=I_{\zeta\zeta}+I_{\xi\xi}-I_\alpha .
\end{aligned}
\end{equation}
Diagonalising the in-plane block, in which $I_{\zeta\zeta}<I_{\xi\xi}$, yields
\begin{equation}
I_{a,b}=\frac{I_{\zeta\zeta}+I_{\xi\xi}}{2}\mp\sqrt{\frac{(I_{\xi\xi}-I_{\zeta\zeta})^2}{4}+I_{\zeta\xi}^2},\qquad
\tan2\delta=\frac{2|I_{\zeta\xi}|}{I_{\xi\xi}-I_{\zeta\zeta}} .
\end{equation}
The constants follow from \eqref{eq:rho}, \eqref{eq:const}, \eqref{eq:beta} and \eqref{eq:ABD}. For the $v=0$ coefficients, we diagonalise \eqref{eq:matrix} with $|k|\le7$ at $\theta=0,\pi/6,\dots,\pi$ and evaluate \eqref{eq:an} by the trapezoidal rule.

\begin{center}
\begin{tabular}{lrr}
 & CH$_3$OH & CH$_3$OD\\ \hline
$\delta$ (degrees) & 3.19 & 6.05\\
$\beta$ (degrees) & 0.63 & 1.31\\
$\rho$ & 0.8077 & 0.6955\\
$F$ (cm$^{-1}$) & 27.02 & 17.00\\
$A$ (cm$^{-1}$) & 4.2207 & 3.6483\\
$B$ (cm$^{-1}$) & 0.8281 & 0.7860\\
$C$ (cm$^{-1}$) & 0.7981 & 0.7382\\
$A_R$ (cm$^{-1}$) & 4.2203 & 3.6468\\
$B_R$ (cm$^{-1}$) & 0.8285 & 0.7875\\
$D_{ab}$ (cm$^{-1}$) & $-0.0371$ & $-0.0653$\\
$a_0$ (cm$^{-1}$) & $132.478$ & $108.338$\\
$a_1$ (cm$^{-1}$) & $-6.042$ & $-1.584$\\
$a_2$ (cm$^{-1}$) & $0.2210$ & $0.0205$\\
$a_3$ (cm$^{-1}$) & $-0.0129$ & $-0.0004$
\end{tabular}
\end{center}

The series \eqref{eq:series} through $n=3$ gives these values of $E(0,K,\sigma)$, in cm$^{-1}$ above the potential minimum:

\begin{center}
\begin{tabular}{c|rrr|rrr}
 & \multicolumn{3}{c|}{CH$_3$OH} & \multicolumn{3}{c}{CH$_3$OD}\\
$K$ & $\sigma=-1$ & $0$ & $+1$ & $\sigma=-1$ & $0$ & $+1$\\ \hline
0 & 135.38 & 126.64 & 135.38 & 109.12 & 106.77 & 109.12\\
1 & 137.36 & 132.99 & 127.07 & 109.80 & 108.14 & 107.07\\
2 & 128.29 & 138.55 & 130.62 & 107.86 & 109.90 & 107.26\\
3 & 128.63 & 130.18 & 138.66 & 106.80 & 108.85 & 109.36\\
4 & 137.68 & 127.25 & 132.50 & 108.42 & 106.93 & 109.66
\end{tabular}
\end{center}

To include $H'$ in one case, we diagonalise the full Hamiltonian of the CH$_3$OD model for $J=1$ and $\sigma=0$, with $|k|\le4$. The forms \eqref{eq:pam} and \eqref{eq:ram} give the same levels, and the lowest lies 0.00098~cm$^{-1}$ below the value \eqref{eq:E0} for $v=K=0$.

Deuteration raises $I_a$ at fixed $I_\alpha$ and lowers both $F$ and $\rho$. The coefficients $a_n$ are fixed by $F$ and the common barrier, so it is the change in $F$ that reduces $|a_1|$ by a factor of 3.81 and takes $\Delta_0$ from 8.73 to 2.34~cm$^{-1}$.

The change in $\rho$ lengthens the period $3/\rho$ from 3.71 in CH$_3$OH to 4.31 in CH$_3$OD, and it alters the order of the levels. At $K=2$ the product $\rho K$ is 1.62 for CH$_3$OH and 1.39 for CH$_3$OD, with nearest integers 2 and 1. The lowest torsional state at $K=2$ therefore has $\sigma=-1$ in the CH$_3$OH model and $\sigma=+1$ in the CH$_3$OD model.